# Multiphonon capture rates by quadrature through the imaginary-time saddle

A time-domain calculation of carrier capture at a deep defect can return a tiny or even negative rate. The implementer must then decide whether to refine the time grid, extend it, or change the integration path. If the integral of the absolute integrand exceeds the absolute integral by a factor near the inverse of machine precision, a finer grid is no practical remedy: the answer has been lost in rounding, and the rounding error averages down only about as the inverse square root of the number of points. When the broadening merges the individual vibrational lines, moving the path to an imaginary-time saddle removes the exponential part of that factor. When the factor is modest, real-time quadrature is adequate.

## Model and conventions

Let $E$ be the zero-phonon energy released by capture. Mode energies $\omega_k$ are in eV and $u=t/\hbar$ is in eV$^{-1}$. The initial and final vibrational Hamiltonians, without their equal zero-point energies, are

$$h=\sum_k\omega_k a_k^\dagger a_k,\qquad
h'=\sum_k\omega_k(a_k^\dagger+g_k)(a_k+g_k).$$

With $x_k=a_k+a_k^\dagger$, the final minimum lies at $x_k=-2g_k$. The Huang–Rhys factor is $S_k=g_k^2$, and $\sum_kS_k\omega_k$ is the relaxation energy. Initial vibrations are thermal, with $n_k=1/(e^{\omega_k/k_BT}-1)$.

The electronic coupling is $X=\sum_kc_kx_k$. It has no constant term because the two electronic states are taken as eigenstates at the initial minimum. This reference geometry is a choice that affects the rate: centring the same coupling at the final minimum, $x_k\to x_k+2g_k$, multiplies $C$ in the example below by 4.6 at 1.0 eV and by 1.8 at 2.5 eV. The model assumes harmonic modes, equal initial and final frequencies, linear coupling and lowest-order perturbation theory.

If $\varepsilon_{fi}$ is the final minus the initial vibrational energy, the golden rule gives

$$k=\frac{2\pi}{\hbar}L(E),\qquad
L(\varepsilon)=\sum_{i,f}p_i|\langle f|X|i\rangle|^2\delta_\sigma(\varepsilon-\varepsilon_{fi}).$$

Here $p_i$ is the thermal weight and $\delta_\sigma$ is a normalized Gaussian of standard deviation $\sigma$, which replaces the discrete lines by a continuous shape. For a supercell of volume $\Omega$ containing one carrier, the capture coefficient is $C=\Omega k$.

## Deriving the time integrand

Insert

$$\delta_\sigma(y)=\frac1{2\pi}\int_{-\infty}^{\infty}du\,e^{iyu-\sigma^2u^2/2}$$

into the golden rule. The factor $2\pi$ cancels, leaving

$$k=\frac1\hbar\int du\,f(u),\qquad
f(u)=e^{iEu-\sigma^2u^2/2}\left\langle e^{ihu}Xe^{-ih'u}X\right\rangle .$$

For one mode, put $P=a^\dagger-a$ and $D=e^{gP}$. Since $[a,gP]=g$, we have $D^\dagger aD=a+g$, so $h'=D^\dagger hD$. The thermal average becomes

$$\langle X(u)e^{-gP(u)}e^{gP}X\rangle,\qquad a(u)=ae^{-i\omega u}.$$

To evaluate it, take $A=\mu a+\nu a^\dagger$ and $F(s)=\langle e^{sA}\rangle$. With $q=e^{-\omega/k_BT}$, the thermal density matrix obeys $a\rho=q\rho a$. Cyclicity of the trace and $e^{sA}a=(a-s\nu)e^{sA}$ give

$$\langle ae^{sA}\rangle=q^{-1}\left[\langle ae^{sA}\rangle-s\nu F\right]
=s\nu(n+1)F.$$

The same steps give $\langle a^\dagger e^{sA}\rangle=s\mu nF$. Thus $F'=s\mu\nu(2n+1)F=s\langle A^2\rangle F$, and integration from $F(0)=1$ gives $\langle e^A\rangle=e^{\langle A^2\rangle/2}$. For linear $B$ and $C$, whose commutator is a number, $e^Be^C=e^{B+C}e^{[B,C]/2}$, hence

$$\langle e^Be^C\rangle=\exp\left(\tfrac12\langle B^2\rangle+
\tfrac12\langle C^2\rangle+\langle BC\rangle\right).$$

Define

$$d_k=(n_k+1)e^{-i\omega_ku},\qquad b_k=n_ke^{i\omega_ku}.$$

Then $\langle P^2\rangle=-(2n+1)$ and $\langle P(u)P\rangle=-(d+b)$. With $B=-gP(u)$ and $C=gP$, the exponent is $S(d+b-2n-1)$.

The two factors of $X$ follow by adding $e^{\alpha X(u)}$ on the left and $e^{\beta X}$ on the right, then differentiating once in each source at zero. The exponent contains ordered pair averages, so the result is the exponential times

$$\langle X(u)(B+C)\rangle\langle(B+C)X\rangle+\langle X(u)X\rangle .$$

For each mode, $\langle x(u)P(u)\rangle=1$ and $\langle x(u)P\rangle=d-b$. The first average therefore contributes $cg(d-b-1)$. Also $\langle P(u)x\rangle=b-d$ and $\langle Px\rangle=-1$, so the second contributes the same amount. Finally $\langle x(u)x\rangle=d+b$. Summing over independent modes gives $f=e^{\Phi}Q$, with

$$\Phi=iEu-\frac{\sigma^2u^2}{2}+\sum_kS_k(d_k+b_k-2n_k-1),$$

$$Q=M^2+\sum_kc_k^2(d_k+b_k),\qquad
M=\sum_kc_kg_k(d_k-b_k-1).$$

The square of $M$ includes interference between modes, so the relative signs of $c_kg_k$ matter.

## Why the path can move, and where it should go

For finitely many modes $f$ is entire: it has no poles or branch cuts at finite $u$. Its Gaussian factor makes the vertical ends of a rectangular contour vanish as their distance grows. Cauchy's theorem then gives, for every finite real $\tau$,

$$\int_{-\infty}^{\infty}f(s)\,ds=
\int_{-\infty}^{\infty}f(s+i\tau)\,ds.$$

The choice of $\tau$ follows from the spectral form

$$f(u)=\int d\varepsilon\,L(\varepsilon)e^{i(E-\varepsilon)u},\qquad
f(i\tau)=\int d\varepsilon\,L(\varepsilon)e^{(\varepsilon-E)\tau}.$$

Because $L\ge0$, the second integral is positive and $|f(s+i\tau)|\le f(i\tau)$. Let $J(\tau)=\ln f(i\tau)$, and define a normalized, tilted line shape proportional to $L(\varepsilon)e^{(\varepsilon-E)\tau}$. Differentiation gives

$$J'=\langle\varepsilon\rangle_\tau-E,\qquad
J''=\langle\varepsilon^2\rangle_\tau-\langle\varepsilon\rangle_\tau^2\ge\sigma^2.$$

The lower bound holds because the Gaussian adds variance $\sigma^2$ to that of the tilted lines. Hence $J'$ increases steadily from $-\infty$ to $+\infty$ as $\tau$ does, and crosses zero once, at $\tau_*$. This is a minimum along the imaginary axis and a maximum of $|f|$ along the horizontal line through it. The tilt has moved the mean of the line shape to the required energy. If $E$ lies above the untilted mean then $\tau_*>0$; if it lies below, $\tau_*<0$.

Measure cancellation by

$$K(\tau)=\frac{\int|f(s+i\tau)|ds}{|\int f(s+i\tau)ds|}.$$

Each evaluated term has a rounding error proportional to its own size, so the relative error of the sum scales roughly as $\epsilon K$, where $\epsilon=2.2\times10^{-16}$ in double precision. With the effective width $w(\tau)=\int|f(s+i\tau)|ds/f(i\tau)$,

$$\frac{K(0)}{K(\tau_*)}=\frac{w(0)}{w(\tau_*)}e^{J(0)-J(\tau_*)}.$$

The exponential is what the shift removes. If the tilted shape is Gaussian with variance $V=J''(\tau_*)$, then $f(s+i\tau_*)=f(i\tau_*)e^{-Vs^2/2}$. This is positive, so $K(\tau_*)=1$, and integration gives the estimate

$$L(E)\simeq\frac{e^{J(\tau_*)}}{\sqrt{2\pi V}}.$$

A familiar limit fixes the signs. Take one mode at zero temperature, a constant coupling $v$ instead of $X$, and $\sigma\to0$ for the envelope. Then $J=\ln v^2-E\tau+S(e^{\omega\tau}-1)$. With $p=E/\omega$, the saddle obeys $e^{\omega\tau_*}=p/S$ and $V=p\omega^2$, so

$$L\simeq\frac{v^2}{\omega}\frac{e^{-S}S^p}{p^pe^{-p}\sqrt{2\pi p}}.$$

The denominator contains Stirling's approximation to $p!$, so this is the envelope of the Poisson distribution of emitted phonons.

## Scheme and cost

At $u=i\tau$, the root equation is

$$J'=-E+\sigma^2\tau+\sum_kS_k\omega_k(d_k-b_k)+\frac{Q'}Q=0,$$

$$Q'=2M\sum_kc_kg_k\omega_k(d_k+b_k)+\sum_kc_k^2\omega_k(d_k-b_k).$$

Primes denote derivatives with respect to $\tau$.

```
input E, T, sigma, omega[k], S[k], g[k], c[k], Omega
n[k] = 1/(exp(omega[k]/(kB*T)) - 1)
J(tau) = real(Phi(i*tau)) + log(real(Q(i*tau)))
bracket the zero of J', allowing negative tau
tau = minimizer of J;  J0 = J(tau)
choose step h and half-range R
sum = 0; area = 0
for s from -R to R in steps h:
    r = exp(Phi(s+i*tau) - J0) * Q(s+i*tau)
    sum += real(r); area += abs(r)
K = area/abs(sum)
logL = J0 + log(h*sum/(2*pi))
C = Omega*2*pi*exp(logL)/hbar
```

Subtracting $J_0$ before exponentiation avoids underflow. If the sum is not positive, the logarithm should not be taken; the resolution and $K$ need attention first.

The trapezoidal step is set by spectral replicas. Summing the phases $e^{-i(\varepsilon-E)jh}$ over integers $j$ gives

$$h\sum_jf(jh+i\tau)=2\pi\sum_mL(E+m\Delta)e^{m\Delta\tau},
\qquad\Delta=\frac{2\pi}{h}.$$

The $m=0$ term is wanted, and the others must be negligible in the tilted line shape. The range follows from $|f(s+i\tau)|\le f(i\tau)e^{-\sigma^2s^2/2}$. On the real axis the discarded tail must be small beside the final answer, not beside the integrand's peak, which demands a longer range.

For $N$ points and $m$ modes, the work is $O(Nm)$ and storage can be $O(m)$. Finding the saddle costs $O(m)$ per trial. The shift adds no dimension to the integral.

## Example at a deep acceptor

The example uses three modes of 22, 37 and 58 meV, with $S=(3,5,2)$ and $c=(5,8,10)$ meV. All $g_k$ are positive. At 300 K the occupations are 0.7452, 0.3141 and 0.1187. The relaxation energy is

$$3(0.022)+5(0.037)+2(0.058)=0.367\ \text{eV}.$$

The cell volume is 1.1 nm$^3$ and $\sigma=5$ meV. A step of 0.7854 eV$^{-1}$ puts replicas 8 eV apart, and 6621 points cover $|s|\le13/\sigma$.

For $E=2.5$ eV, numerical minimization gives $\tau_*=37.94$ eV$^{-1}$. There $d=(4.02,5.35,10.10)$ and $b=(0.32,0.08,0.01)$. The terms in the root equation are

$$2.389+0.001+0.110=2.500\ \text{eV},$$

from displacement, broadening and the coupling prefactor. The exponent is

$$\Phi=-94.85+0.02+42.30\simeq-52.5.$$

The prefactor grows from $Q(0)=290$ meV$^2$ to $Q(i\tau_*)=5.36\times10^4$ meV$^2$, adding $\ln185=5.22$. The peak therefore falls by $52.5-5.2=47.3$ in its logarithm, or a factor of $3.5\times10^{20}$. The remaining factor of about 2.1 in $K(0)/K(\tau_*)$ is the ratio of effective widths.

The same grid on both paths gives:

| $E$ (eV) | $K(0)$ | Real-time relative error | Saddle $C$ (cm$^3$/s) |
|---|---:|---:|---:|
| 1.0 | $7.2\times10^1$ | $4\times10^{-15}$ | $1.08\times10^{-10}$ |
| 1.5 | $4.1\times10^6$ | $1\times10^{-9}$ | $1.93\times10^{-15}$ |
| 2.0 | $1.3\times10^{13}$ | $2\times10^{-3}$ | $6.00\times10^{-22}$ |
| 2.5 | $7.5\times10^{20}$ | $7\times10^4$ | $1.04\times10^{-29}$ |

Errors are relative to the saddle result, whose $K$ lies between 1.005 and 1.017. The $K(0)$ column also uses the saddle integral as its denominator. A real-time run in double precision cannot show the last value: once its sum is rounding noise, the $K$ it reports stops following the true value and scatters, typically between $10^{15}$ and $10^{17}$ here, which is itself the sign that the answer is lost. Real time is good at 1.0 eV, still usable at 2.0 eV, and useless at 2.5 eV, where it returns $-6.8\times10^{-25}$ cm$^3$/s, a rounding residue whose size and sign depend on the grid and the order of operations. Repeating that real-time sum on the same grid with 50 decimal digits restores $1.04\times10^{-29}$ cm$^3$/s. Discretization and truncation are thereby excluded as the cause: the failure is cancellation in finite precision.

A separate road avoids time altogether. Each displaced oscillator is diagonalized in the initial oscillator basis, and the squared matrix elements, with their cross terms between modes, are summed over thermal initial and final states. It gives the same four coefficients to the digits shown.

The saddle need not be located finely. At 2.5 eV, shifts of 0, 0.5, 0.8, 1 and 1.2 times $\tau_*$ give $K=7.5\times10^{20}$, $5.2\times10^6$, 21, 1.005 and 31. A 20% misplacement costs between one and two digits. The Gaussian saddle estimate exceeds the quadrature by 0.7% at 1.0 eV and 0.2% at 2.5 eV.

## Numerical stability is not physical accuracy

The saddle also measures sensitivity to the defect level. Write $J=\Lambda(\tau)-E\tau$. Since $\Lambda'(\tau_*)=E$, the derivative of $J(\tau_*)$ with respect to $E$ is $-\tau_*$. Including the width in the Gaussian estimate gives

$$\frac{d\ln C}{dE}\simeq-\tau_*-\frac{\Lambda'''}{2(\Lambda'')^2}.$$

Finite differences give $-16.5$ eV$^{-1}$ at 1.0 eV and $-38.2$ eV$^{-1}$ at 2.5 eV, compared with $-\tau_*=-15.8$ and $-37.9$ eV$^{-1}$. A level error that lowers $E$ by 0.1 eV raises $C$ by factors of about 4.5 and 43, slightly less than constant slopes would give because the slope weakens as $E$ falls.

Broadening is amplified in the tail too. Its direct contribution to $J$ is $\sigma^2\tau^2/2$; the movement of the minimum enters at higher order in $\sigma^2$. For a line shape that is smooth on the scale of $\sigma$, the estimated inflation at 2.5 eV is 1.8%; at smaller widths the discrete lines also change $C$ near 2.5 eV, by up to about 1% at $\sigma=2$ meV, 3% at 1 meV, 5% at 0.5 meV and 40% at 0.3 meV, where the 1 meV comb of these integer mode energies is resolved. Doubling $\sigma$ should multiply $C$ by $\exp(3\sigma^2\tau_*^2/2)=1.0555$, and the quadrature gives 1.0557. A width harmless near the line centre may therefore be too large far from it.

A small width has another cost. With few modes or nearly commensurate energies, vibrational phases return together at later times. The shifted integrand then has several peaks, and for $E$ between resolved lines they cancel. The saddle removes the mismatch of scale along the envelope of the line shape, but between resolved lines $K(\tau_*)$ can itself be exponentially large, roughly $e^{\omega^2/8\sigma^2}$ midway between lines spaced by $\omega$. For a single 37 meV mode with $S=10$ at 300 K and $E$ midway between lines near 2.5 eV, $K(\tau_*)$ is $4\times10^2$, $7\times10^7$ and $1\times10^{18}$ for $\sigma=5$, 3 and 2 meV, while on a line it stays near 1.

Different initial and final frequencies change the analytic structure. If high-energy weights fall only exponentially, $\int L e^{\varepsilon\tau}d\varepsilon$ converges in a limited interval of $\tau$. The path must stay inside that strip, and the formula for $f$ above no longer applies.

The physical effect can be large. The diagonalization was repeated with final modes of 23, 39 and 61 meV, about 5% higher in frequency, holding $E$, the displacements and the couplings fixed. The rate rises by a factor of 4.2 at 1.0 eV and by $1.4\times10^5$ at 2.5 eV. Fewer quanta are needed, the relaxation energy grows from 0.367 to 0.406 eV because the displacements are held fixed, and the altered oscillator shape changes the overlaps; how much each contributes is not separated here. The equal-frequency coefficient at 2.5 eV is thus a well-computed property of the model, not a dependable prediction for a material.

## Relation to a real device material

The parameters lie in the rough regime of a carbon acceptor on a nitrogen site in GaN. Its level is roughly 1 eV above the valence band in a gap of roughly 3.4 eV, so 1.0 eV represents hole capture and 2.5 eV electron capture. The modes and couplings are round choices, kept the same for both processes, although a real defect would need separate values. The hole is attracted to the negative acceptor. For a point charge, an isotropic mass of one electron mass and dielectric constant 10, the effective Rydberg is $R=0.136$ eV. Weighting the carrier density at the charge by a thermal distribution gives an enhancement near $4\sqrt{\pi R/k_BT}=16.3$, which raises $C$ from $1.1\times10^{-10}$ to $1.8\times10^{-9}$ cm$^3$/s. The factor depends on the mass (two electron masses with dielectric constant 9.5 give 24), and anisotropy, screening by other carriers and band degeneracy would change it further. For the electron, light emission competes. With a photon energy of $2.5-0.367=2.133$ eV, an assumed dipole length $\ell=0.1$ nm and refractive index $n_r=2.4$, the spontaneous-emission estimate

$$C_{\rm rad}=\Omega\frac{n_r\omega_{\rm ph}^3(e\ell)^2}{3\pi\epsilon_0\hbar c^3}$$

is $1\times10^{-13}$ cm$^3$/s, where $\omega_{\rm ph}$ is the photon's angular frequency. This exceeds the multiphonon value by about $10^{16}$, and still by more than $10^{10}$ after the stiffening correction. At 400 K, with the other parameters fixed, the multiphonon coefficients without the attraction factor rise by factors of 2.4 and 106, which leaves radiation dominant for the electron in this model. The attraction factor falls to 14.1, so the enhanced hole coefficient rises by 2.1.

Here even the erroneous real-time value is too small to alter that choice of channel. It would still corrupt a temperature fit, a logarithmic plot or a comparison of multiphonon models. For such uses, compute $K$ beside the rate: shift the path when $\epsilon K$ approaches the tolerated relative error, and judge the vibrational model separately.
